Razor-blade test of bonded silicon wafers: which way does the crack move?

Lecturer: Two (001) silicon wafers, each t = 0.5 mm thick, are bonded face to face and cut into narrow strips along [110]. A blade of thickness h = 0.1 mm is pushed into the bond from one end. The crack runs ahead of it and stops at a length a, measured from the blade contact to the crack front. I assume a separation energy w = 1 J/m², counted per area of bond and the same in all cases below.

Each change starts from this reference, on a fresh strip. Does a rise or fall, and by what factor, if
(1) the blade is twice as thick;
(2) both wafers are cut along [100] instead;
(3) the lower wafer is glued to a rigid block along its whole length;
(4) the lower wafer is thinned to 0.25 mm?
Then two further responses:
(5) What happens to the inferred w if a is read as 1.05 times its true value?
(6) The upper wafer is thinned to 0.01 mm, the lower one is held rigid, and the film is pulled off by a force instead of a blade. What happens to the force if the pulling angle goes from 90° to 0°?

Student: May I guess before I see a formula?

Lecturer: Yes, with these premises. The opened arms are slender, linear elastic cantilevers with small slopes, clamped at the crack front. Their sides are free of stress, so Young's modulus E along the strip sets the stiffness. The blade has no friction and can shift up or down, so it pushes on both arms with equal and opposite forces.

Student: Then the blade does work while the crack advances?

Lecturer: Not while it stands still: the opening h is fixed, so the forces move through no distance. The bond is paid for by bending energy that the arms release. At fixed deflection that energy varies as 1/a³, so the release per new area varies as 1/a⁴. A short crack releases more than w and advances; it stops where the release has dropped to w. Whatever makes the arms store more energy at given a therefore lengthens the crack.

Student: So (1) is longer, because the arms are bent more. In (2) I need to know which direction is softer. In (3), the block takes away one of two springs. Doesn't that halve the energy and shorten the crack?

Lecturer: It takes away one arm, but the other must now bend by h instead of h/2. Bending energy goes as deflection squared. Two arms at h/2 store 2 × 1/4 = 1/2 of what one arm stores at h. The block doubles the energy, and the crack gets longer.

Student: And in (4) the thin arm bends more, so by the same argument the crack gets longer again?

Lecturer: The total opening is still h, and now one of the two springs in series is softer. A softer pair held at the same opening stores less, so the crack gets shorter.

Student: I'd like to see that calculated.

Lecturer: Let x run from the crack front to the blade. An arm deflected by d at x = a has the shape

y = d x²(3a − x)/(2a³), so y″ = 3d(a − x)/a³.

Its bending energy per unit width is

(E t³/24) ∫₀ᵃ (y″)² dx = E t³ d²/(8a³).

This is ½kd² with stiffness k = E t³/(4a³). For arms of thickness t₁ and t₂, equal forces mean k₁d₁ = k₂d₂, with d₁ + d₂ = h. The sum of the two energies is

U = ½ h² k₁k₂/(k₁ + k₂) = E h² T/(8a³), where T = t₁³t₂³/(t₁³ + t₂³).

The crack stops where w = −dU/da:

w = 3E h² T/(8a⁴), or a = [3E h² T/(8w)]^(1/4).

Equal arms have T = t³/2, which gives w = 3E t³h²/(16a⁴). A rigid lower side is the limit t₂ → ∞, where T = t³ and w = 3E t³h²/(8a⁴).

Student: Which E do I put in?

Lecturer: For a cubic crystal,

1/E[100] = (C₁₁ + C₁₂)/[(C₁₁ − C₁₂)(C₁₁ + 2C₁₂)],
1/E[110] = C₁₁/[2(C₁₁ − C₁₂)(C₁₁ + 2C₁₂)] + 1/(4C₄₄).

The compiled values (Oses 2018) are C₁₁ = 165.64 GPa, C₁₂ = 63.94 GPa and C₄₄ = 79.51 GPa. They give E[110] = 169 GPa and E[100] = 130 GPa. The reference crack is then a = 14.1 mm long, or 28 times the wafer thickness.

Student: Now (1). Twice the blade, four times the energy. Why isn't the crack four times as long?

Lecturer: Because the release falls as 1/a⁴. Four times the energy needs a⁴ to be four times as large, so a grows by √2, to 19.9 mm.

Student: For (2), [100] is softer, so the crack is shorter.

Lecturer: Yes. The factor is (E[100]/E[110])^(1/4) = 0.937, and a = 13.2 mm. The modulus falls by 23 %, the length by 6.3 %.

Student: And the block in (3) doubles T, so the factor is 2^(1/4)?

Lecturer: That is 1.19, which gives a = 16.8 mm. In (4), t₂ = t/2 makes T = t³/9 instead of t³/2. The factor is (2/9)^(1/4) = 0.687, and a = 9.69 mm.

Student: The fourth root makes the length rather insensitive to w. Isn't that good news for the measurement in (5)?

Lecturer: Turn it round. You read a and infer w, and w goes as 1/a⁴. A reading that is too long gives a w that is too small. With 1.05 times the true length, the inferred value is 0.823 J/m², which is 18 % too low.

Student: That leaves the pull in (6). Does the same balance hold when the force does work?

Lecturer: Yes, with that work included. Let f be the force per width and θ the angle between the pull and the surface, with θ = 0 pointing away from the part still bonded. The free film is straight and stretched by the strain f/(Et), with t now the film thickness. The bonded film is unstretched, and the bend at the front travels without changing shape. When a length Δa comes free, the load moves along its own line by Δa[1 − cos θ + f/(Et)]. Of the work done, Δa f²/(2Et) stays in the film as stretching energy. The rest pays for the bond:

f(1 − cos θ) + f²/(2Et) = w.

Student: At θ = 0 the first term vanishes. Does that mean no force can peel the film?

Lecturer: The load then moves through stretching alone, so it moves less and the force must be larger, but it stays finite. The positive root is

f = 2w/{1 − cos θ + √[(1 − cos θ)² + 2w/(Et)]}.

Lowering θ from 90° to 0° shrinks the denominator, so f rises. With E[110], f is 1.00 N/m at 90° and √(2Etw) = 1840 N/m at 0°, a factor of 1840.

Student: So a stiffer film needs more force at 0°, while a stiffer pair of wafers gives a longer crack under the blade?

Lecturer: Both follow from the same balance. Under a fixed opening, stiffness raises the stored energy that can pay for the bond. Under a fixed force at 0°, it reduces the stretch, and with it the work the load can do.